# Why the microwave impedance microscopy loss signal peaks at intermediate conductance

A flat microwave tip of radius 50 nm rests on a 5 nm insulating film over conducting TiO2 and is driven at 1 GHz. In a simple circuit model, when the conductance of the sample under the tip is 0.168 µS, the real part of the tip admittance is 6.86 nS. When it is 16.8 µS, a hundred times larger, the real part is again 6.86 nS. Halfway between on a logarithmic scale, at 1.68 µS, it is 34.7 nS. Why does a better conductor absorb less power, and what sets the turning point?

## A resistor behind a capacitor

Let the tip reach the sample through a capacitance $C_c$, and let the sample be a bare conductance $G$ to ground. Voltages are real parts of complex amplitudes times $e^{j\omega t}$, so a capacitance $C$ has admittance $+j\omega C$ and a positive real admittance means absorption. The tip has amplitude $V$ and the sample node amplitude $u$. The current entering the node through $C_c$ leaves through $G$:

$$j\omega C_c(V-u)=Gu,\qquad u=\frac{j\omega C_c}{G+j\omega C_c}V .$$

The tip current is $Gu$. Dividing by $V$ and multiplying above and below by $G-j\omega C_c$ gives

$$Y=\frac{j\omega C_cG}{G+j\omega C_c}=\frac{\omega^2C_c^2G+j\omega C_cG^2}{G^2+\omega^2C_c^2}.$$

For small $G$ the real part tends to $G$: the node follows the tip and the resistor takes the full voltage. For large $G$ it tends to $\omega^2C_c^2/G$: the capacitor fixes the current, and a better conductor dissipates less for the same current. A maximum must lie between, and in this case it is at $G=\omega C_c$.

## Adding the sample capacitance

A real sample also stores charge. Put $C_s$ in parallel with $G$, and write $C=C_c+C_s$. I take $\omega$, $C_c$ and $C_s$ positive and independent of $G$. The node balance becomes

$$j\omega C_c(V-u)=(G+j\omega C_s)u,\qquad \frac uV=\frac{j\omega C_c}{G+j\omega C}.$$

The sum $C$ appears because both capacitors are connected to the node. The tip current is $(G+j\omega C_s)u$, so

$$Y=\frac{j\omega C_c(G+j\omega C_s)}{G+j\omega C}.$$

To separate the parts, multiply above and below by $G-j\omega C$. The product in the numerator is

$$(G+j\omega C_s)(G-j\omega C)=G^2+\omega^2C_sC-j\omega GC_c,$$

where $C_s-C=-C_c$ was used. The remaining factor $j\omega C_c$ turns the last term into a positive real one:

$$\mathrm{Re}\,Y=\frac{\omega^2C_c^2G}{G^2+\omega^2C^2},\qquad
\mathrm{Im}\,Y=\omega C_c\frac{G^2+\omega^2C_sC}{G^2+\omega^2C^2}.$$

Now set $G=x\,\omega C$. Substitution in the real part gives

$$\mathrm{Re}\,Y=\frac{\omega C_c^2}{C}\,\frac{x}{1+x^2}=\frac{\omega C_c^2}{C}\,\frac1{x+1/x}.$$

For $x>0$,

$$x+\frac1x-2=\left(\sqrt x-\frac1{\sqrt x}\right)^2\ge0,$$

with equality at $x=1$ alone. There is therefore a single maximum in $G$:

$$\boxed{G^*=\omega(C_c+C_s)},\qquad (\mathrm{Re}\,Y)_{\max}=h=\frac{\omega C_c^2}{2C}.$$

Setting $C_s=0$ recovers the first circuit. If instead $C_c\ll C_s$, then $G^*\to\omega C_s$, the point where conduction and displacement currents in the sample are equal in size; the peak height then vanishes as $C_c^2$.

The sum has a simple meaning. With the tip voltage source replaced by a short circuit, the resistor sees $C_c$ and $C_s$ in parallel. It is fed by a source of impedance $1/(j\omega C)$ and absorbs most when its resistance equals the magnitude of that impedance.

The mean absorbed power gives a check on the factors. It is $\tfrac12G|u|^2$, and $|u|^2=\omega^2C_c^2|V|^2/(G^2+\omega^2C^2)$, so it equals $\tfrac12|V|^2\,\mathrm{Re}\,Y$. As a test, the circuit equation was integrated in time with $\omega=1$, $C_c=1$, $C_s=2$ in dimensionless units, for $G=1.5$, 3 and 6. The mean power over a settled cycle agreed with this expression to within one part in $10^5$.

## The peak is in conductance, not in frequency

The condition $G=\omega C$ may suggest that a frequency sweep at fixed $G$ also shows a peak in $\mathrm{Re}\,Y$. It does not. Dividing above and below by $\omega^2C^2$,

$$\mathrm{Re}\,Y=\frac{C_c^2G}{C^2}\,\frac1{1+(G/\omega C)^2},$$

which rises steadily with $\omega$ to a plateau. The quantity that peaks is

$$\frac{\mathrm{Re}\,Y}{\omega}=\frac{C_c^2}{C}\,\frac1{x+1/x},\qquad x=\frac{G}{\omega C},$$

and its maximum is at $\omega=G/C$, the same condition. This assumes that $G$, $C_c$ and $C_s$ do not depend on frequency.

## Removing the ambiguity

The real part is unchanged when $x$ is replaced by $1/x$, which is the coincidence noted at the start. The imaginary part tells the two cases apart. In terms of $x$ it is $\omega C_c(x^2+C_s/C)/(1+x^2)$. Subtract its value at $G=0$, which is $B_0=\omega C_cC_s/C$:

$$\mathrm{Im}\,Y-B_0=\omega C_c\,\frac{x^2(1-C_s/C)}{1+x^2}=2h\,\frac{x^2}{1+x^2}.$$

This rises steadily from 0 to $2h$ and equals $h$ at the peak of the real part. Since $\mathrm{Re}\,Y=2hx/(1+x^2)$, the ratio is

$$\frac{\mathrm{Im}\,Y-B_0}{\mathrm{Re}\,Y}=x=\frac G{G^*}.$$

The two parts also trace a semicircle of radius $h$, because

$$(\mathrm{Re}\,Y)^2+(\mathrm{Im}\,Y-B_0-h)^2=h^2\frac{4x^2+(x^2-1)^2}{(1+x^2)^2}=h^2 .$$

The width follows from $2x/(1+x^2)=\tfrac12$, or $x^2-4x+1=0$, whose roots are $x=2\pm\sqrt3$. Between half-height points the conductance changes by a factor $(2+\sqrt3)^2\approx14$, whatever the capacitances.

## From conductance to conductivity

To connect $G$ and $C_s$ with a material, treat the sample as a half-space $z>0$ whose surface is held at potential $V_0$ over a disc of radius $a$, with no flux crossing the surface elsewhere. Try

$$\phi(r,z)=\frac{2V_0}\pi\int_0^\infty\frac{\sin ka}{k}J_0(kr)e^{-kz}\,dk .$$

Each mode $J_0(kr)e^{-kz}$ obeys Laplace's equation. The boundary values follow from

$$\int_0^\infty e^{-sk}J_0(kr)\,dk=\frac1{\sqrt{s^2+r^2}},$$

obtained by writing $J_0$ as an angular average of $e^{-ikr\cos\theta}$. Let $s$ approach $-ia$ from positive real part. The real and imaginary parts give

$$\int_0^\infty\cos(ka)J_0(kr)\,dk=\begin{cases}0,&r<a\\(r^2-a^2)^{-1/2},&r>a\end{cases}$$

$$\int_0^\infty\sin(ka)J_0(kr)\,dk=\begin{cases}(a^2-r^2)^{-1/2},&r<a\\0,&r>a.\end{cases}$$

Integrating the first over $a$ from zero shows that $\int_0^\infty\sin(ka)J_0(kr)\,dk/k=\pi/2$ for $r<a$, so $\phi=V_0$ on the disc. The second gives the normal field, $-\partial_z\phi=(2V_0/\pi)/\sqrt{a^2-r^2}$ under the disc and zero outside. The total flux is

$$\int_0^a\frac{2V_0}\pi\frac{2\pi r\,dr}{\sqrt{a^2-r^2}}=4aV_0 .$$

Multiplying by conductivity $\sigma$ gives the current, and by permittivity $\varepsilon=\varepsilon_0\varepsilon_s$ the charge. Hence

$$G=4\sigma a,\qquad C_s=4\varepsilon_0\varepsilon_sa .$$

For the film take the parallel-plate value $C_c=\varepsilon_0\varepsilon_d\pi a^2/d$, valid for $d\ll a$ and without edge fields. The peak conductivity is then

$$\sigma^*=\frac{\omega(C_c+C_s)}{4a}=\omega\varepsilon_0\varepsilon_s\left(1+\frac{C_c}{C_s}\right).$$

These formulas hold in SI units, and in atomic units with $\varepsilon_0=1/4\pi$.

Rutile TiO2 is uniaxial. With its $c$ axis along $z$, a mode of lateral wavenumber $k$ decays as $\exp(-kz\sqrt{\varepsilon_{ab}/\varepsilon_c})$. Its normal displacement is $\varepsilon_0\varepsilon_c$ times this decay rate times the potential, which is $\varepsilon_0k\sqrt{\varepsilon_c\varepsilon_{ab}}$ times the potential. The effective permittivity is therefore the geometric mean. With rough values 160 and 90, $\varepsilon_s=\sqrt{160\times90}=120$. Here $\sigma$ is likewise a geometric mean, and the conductivities along and across $c$ are taken to be in the same ratio as the permittivities; only then is the sample an exact parallel pair.

## Numbers for the TiO2 example

The film has the silica-like relative permittivity 3.9. With $\varepsilon_0=8.854\times10^{-3}$ aF/nm,

$$C_c=8.854\times10^{-3}\times3.9\times\frac{\pi\,50^2}{5}=54.2\ \text{aF},$$

$$C_s=4\times8.854\times10^{-3}\times120\times50=212.5\ \text{aF}.$$

Their sum is 266.7 aF. At 1 GHz, $\omega=6.283\times10^9$ s$^{-1}$, and

$$G^*=6.283\times10^9\times266.7\times10^{-18}\ \text{S}=1.68\ \mu\text{S},$$

or $6.89\times10^{-3}\,e^2/\hbar$ in atomic units. Dividing by $4a$ gives $\sigma^*=0.084$ S/cm. With a rough mobility $\mu=1$ cm²/Vs, the carrier density $n=\sigma^*/(e\mu)$ is $5.2\times10^{17}$ cm$^{-3}$.

The peak height is $\omega C_c^2/2C=34.7$ nS. The imaginary part runs from 271.5 nS at $G=0$ to 340.8 nS at large $G$ and is 306.2 nS at the peak, midway. For the two cases in the opening it is 272.193 and 340.124 nS. The ratio formula gives $(272.193-271.507)/6.862=0.10$ for the first and $(340.124-271.507)/6.862=10.0$ for the second, so within the circuit model the pair of signals identifies the conductance, provided the capacitances and the signal at $G=0$ are known.

An instrument reads a reflection. If the tip directly ends a line of impedance $Z_0$,

$$\Gamma=\frac{1-Z_0Y}{1+Z_0Y}\approx1-2Z_0Y\qquad(|Z_0Y|\ll1).$$

Going from $G=0$ to $G^*$ changes $Y$ by $h(1+j)$, of size $\sqrt2\,h$. For $Z_0=50$ ohm the reflection changes by $2\times50\times\sqrt2\times34.65\times10^{-9}=4.9\times10^{-6}$. The linear form misses this change by a relative $3\times10^{-5}$. A lossless stray capacitance in parallel adds a constant to $\mathrm{Im}\,Y$, which drops out of a difference in $Y$. It drops out of the reflection change only if its admittance is also far below $1/Z_0$. Otherwise a small change $\Delta Y$ gives $\Delta\Gamma=-2Z_0\Delta Y/(1+Z_0Y)^2$, with the stray part included in $Y$; a stray 1 pF at 1 GHz turns the phase by about 35 degrees and mixes the two parts. If a matching network is inserted, a small change in $Y$ still produces a proportional change in $\Gamma$, but with another complex factor, whose phase must be calibrated before the two parts can be read separately.

## Letting the field choose its own shape

The circuit assumes that the sample surface under the tip has one potential and that the film field has no fringes. Both assumptions can be dropped while keeping a flat disc in a quasi-static field. Let the charge density on the disc be $s(r)$, with transform $\hat s(k)=\int_0^\infty s(r)J_0(kr)\,r\,dr$. For a mode with potential amplitude $\hat\phi$ at the disc plane, the displacement is $\varepsilon_0k\hat\phi$ into the air above and $\varepsilon_0k\varepsilon_b\hat\phi$ into the layers below. Their sum is $\hat s$, so

$$\phi(r)=\int_0^\infty\frac{\hat s(k)J_0(kr)}{\varepsilon_0(1+\varepsilon_b)}\,dk .$$

To find $\varepsilon_b$, start the film solution at the disc plane: $\phi(z)=\hat\phi[\cosh kz-(\varepsilon_b/\varepsilon_d)\sinh kz]$. At $z=d$ the displacement must equal $\varepsilon_0k\tilde\varepsilon$ times the potential, where $\tilde\varepsilon$ is the complex relative permittivity of the sample:

$$\varepsilon_b\cosh kd-\varepsilon_d\sinh kd=\tilde\varepsilon\left(\cosh kd-\frac{\varepsilon_b}{\varepsilon_d}\sinh kd\right).$$

Collecting $\varepsilon_b$, with $t=\tanh kd$,

$$\varepsilon_b=\varepsilon_d\frac{\tilde\varepsilon+\varepsilon_dt}{\varepsilon_d+\tilde\varepsilon t},\qquad \tilde\varepsilon=\varepsilon_s+\frac{\sigma}{j\omega\varepsilon_0}.$$

It reduces to $\tilde\varepsilon$ for $d\to0$.

The density must vanish outside the disc. Writing $\hat s(k)=\int_0^ag(t')\cos kt'\,dt'$, with $g(t')$ an unknown function, ensures this: $k\cos kt'=\partial_{t'}\sin kt'$, and the sine integral above vanishes for $r>t'$. Inside, $\phi=V$. Apply $\frac{d}{dx}\int_0^x r\,dr/\sqrt{x^2-r^2}$ to both sides. It turns $J_0(kr)$ into $\cos kx$ and leaves the constant $V$ unchanged, so

$$\int_0^\infty\frac{\hat s(k)\cos kx}{1+\varepsilon_b}\,dk=\varepsilon_0V,\qquad0<x<a .$$

Expanding the unknown function in even Legendre polynomials of $t'/a$ and projecting on the same set gives linear equations. The total charge $2\pi\hat s(0)$ then gives a complex capacitance, and $j\omega$ times it is $Y$. One test used an air gap of $0.04a$ above a nearly perfect conductor; the result agreed within 1% with the close-plate formula including its edge term, $\varepsilon_0a\{\pi a/d+2[\ln(8\pi a/d)-1]\}$.

For the TiO2 example the field solution puts the peak at 0.087 S/cm, 3% above the circuit value, with height 42.8 nS, 24% above it. In this example the peak position survives well and the height is less reliable; other geometries and permittivities need their own calculation. This comparison does not separate the rim field from the uneven surface potential.

## Carriers that cannot form a sheet

So far the screening charge sits exactly at the sample surface. Real carriers diffuse. To estimate the effect, treat the sample as isotropic with relative permittivity $\varepsilon_s$. For one mobile species and fully ionized fixed donors, a small charge density $\rho$ carries the current $\mathbf J=\sigma\mathbf E-D\nabla\rho$. Charge conservation, with $\nabla\cdot\mathbf E=\rho/\varepsilon$, gives $D\nabla^2\rho=(j\omega+\sigma/\varepsilon)\rho$. A mode of $\rho$ therefore decays as $e^{-qz}$, with

$$q^2=k^2+\frac1{L^2}\left(1+\frac{j\omega\varepsilon}\sigma\right),\qquad L^2=\frac{\varepsilon D}{\sigma}=\frac{\varepsilon k_BT}{e^2n},$$

where the last form uses $D=\mu k_BT/e$ for nondegenerate carriers. The potential is $Ae^{-kz}+Be^{-qz}$, and Poisson's equation gives $\rho(0)=-\varepsilon(q^2-k^2)B$. No current crosses the surface:

$$\sigma(kA+qB)-D\varepsilon q(q^2-k^2)B=0 .$$

Let $S=\sigma/(j\omega\varepsilon)$. Since $D\varepsilon(q^2-k^2)=\sigma(1+1/S)$, this reduces to $kA=qB/S$. The ratio of normal displacement to $\varepsilon_0k$ times the surface potential is the new sample permittivity:

$$\tilde\varepsilon=\varepsilon_s\frac{kA+qB}{k(A+B)}=\varepsilon_s\frac{1+S}{1+Sk/q}.$$

For $L\to0$, $q\to\infty$ and the earlier $\varepsilon_s(1+S)$ returns. In the opposite limit $kL\gg1$, with $S$ of order one, $q\to k$ and $\tilde\varepsilon\to\varepsilon_s$: field variations much finer than the Debye length $L$ see nearly an insulator, and their loss tends to zero.

At the circuit peak and 300 K, $L=18$ nm, which is 0.36 of the tip radius, so the effect is not small. The field solution with diffusion has its peak at 0.087 S/cm, still within 4% of the circuit value, but its height is 25.7 nS. That is 26% below the circuit and 40% below the field solution without diffusion. The errors from the simplified field shape and from diffusion partly cancel in this example. The height depends on the rough mobility assumed: at fixed conductivity, $L^2=\varepsilon D/\sigma$ grows in proportion to it. For mobilities of 0.1 and 10 cm²/Vs the height is 36 and 11 nS, and the peak lies 3% and 8% above the circuit conductivity.

Diffusion also breaks the ratio rule for the two signals. For small $S$ the sample permittivity is $\tilde\varepsilon\approx\varepsilon_s[1+S(1-k/q)]$, and $k/q$ is complex. The imaginary part of $Y$ then changes in first order with $\sigma$, as the real part does, so their ratio no longer equals $G/G^*$ and a weakly conducting sample can be misread. In this example the ratio levels off near 0.29 as $\sigma\to0$, and it is 0.38 at $0.1\,\sigma^*$ and 10.6 at $10\,\sigma^*$. Without diffusion the field solution gives about $0.97\,\sigma/\sigma^*$ over this range. In both field calculations, a scan from 0.01 to 100 times $\sigma^*$ showed one maximum.

## Set beside real rutile

The permittivities and the mobility are rough room-temperature values for rutile, and the density at the peak corresponds to a lightly reduced or doped crystal. The model also assumes flat bands, which a real sample need not have. Suppose an offset $U=0.5$ V between tip and sample drives electrons away. In a one-dimensional estimate the depletion depth $W$ obeys

$$U=\frac{enW^2}{2\varepsilon}+\frac{enWd}{\varepsilon_0\varepsilon_d}.$$

The positive root is $W=37$ nm, comparable with the tip radius. Most of the offset falls across the film, and the band bending is only 2 to 3 $k_BT$, so the layer is partly depleted and has no sharp edge. A Poisson–Boltzmann solution leaves 6% of the bulk density at the surface and gives a similar small-signal depth, 37 nm, or 40 nm if $\varepsilon_c$ is used for a field along $c$. The depth depends on $n$, so the effective coupling is no longer independent of $G$, and the peak formula cannot then be used with a fixed $C_c$. A dc bias that restores flat bands removes this particular fault.

The effect of anisotropy depends on how far the conductivity ratio lies from the permittivity ratio $160/90=1.8$. If conductivity along $c$ is three times that across it, the ratio differs from that of the permittivities, and the sample is no longer a strict parallel pair. In the circuit this moves the peak in geometric-mean conductivity by $-1\%$ and its height by $-1.6\%$. These shifts are small because 3 is close to 1.8; a ratio of 10 gives $-16\%$ and $-14\%$, and a ratio of $1/3$ gives $-15\%$ and $-14\%$. Temperature can matter more: doubling $\varepsilon_s$, as a trial of cold operation with geometry and frequency fixed, moves $\sigma^*$ to 0.151 S/cm. Real rutile rises by less: rough liquid-helium values of 257 and 111 give $\varepsilon_s\approx169$ and $\sigma^*=0.111$ S/cm. Mobility does not enter the circuit value of $\sigma^*$, but it does enter the density inferred from it.

Several other neglected effects are small here, though the tip cone, discussed last, was not estimated. With a 20 mV drive, the sample node swings by 2.9 mV at the peak, well below the thermal voltage of 25.9 mV, which supports the linear treatment. The field that this drive produces in the film is at most 0.04 MV/cm in the plate estimate, far below the rough 10 MV/cm breakdown field of good silica. Tunnelling through a 3 eV barrier with half the free-electron mass gives a conductance about $10^{-22}$ of $\omega C_c$. The carrier density is 2% of the effective band density of states for a free-electron mass, and a heavier mass lowers that fraction. The electromagnetic length in the sample is 3.4 mm, so the quasi-static field is justified near the tip. The tip cone is left out throughout; its fields can reach the sample over a wider area and add loss that a flat disc does not describe. The numerical output lists the main values used here.

## Table of computed values

```
frequency = 1.0 GHz
tip radius = 50 nm
film thickness = 5 nm
film relative permittivity = 3.9
TiO2 permittivity along c, across c = 160, 90
TiO2 effective permittivity = 120
mobility = 1.0 cm2/Vs
temperature = 300 K
coupling capacitance Cc = 54.24 aF
sample capacitance Cs = 212.50 aF
Cc+Cs = 266.74 aF
Cc/Cs = 0.2553
peak conductance G* = 1.6760 uS
G* in atomic units = 6.8854e-03 e^2/hbar
peak conductivity = 0.08380 S/cm
carrier density at peak = 5.230e+17 cm^-3
peak Re Y = 34.652 nS
Im Y at peak = 306.159 nS
Im Y at G=0 = 271.507 nS
Im Y at infinite G = 340.811 nS
half-height G low, high = 0.4491, 6.2549 uS
G/G* = 0.01: Re Y = 0.693 nS, Im Y = 271.514 nS
G/G* = 0.1: Re Y = 6.862 nS, Im Y = 272.193 nS
G/G* = 1: Re Y = 34.652 nS, Im Y = 306.159 nS
G/G* = 10: Re Y = 6.862 nS, Im Y = 340.124 nS
G/G* = 100: Re Y = 0.693 nS, Im Y = 340.804 nS
line impedance = 50 ohm
reflection change, G=0 to G* = 4.900e-06
relative error of linear reflection = 2.9e-05
field: peak conductivity = 0.08667 S/cm
field: position/lumped = 1.034
field: peak Re Y = 42.823 nS
field: height/lumped = 1.236
field+diffusion: peak conductivity = 0.08692 S/cm
field+diffusion: position/lumped = 1.037
field+diffusion: peak Re Y = 25.707 nS
field+diffusion: height/lumped = 0.742
Debye length at lumped peak = 18.1 nm
depletion depth, 0.5 V offset = 36.8 nm
anisotropic sigma (3:1): position/lumped = 0.9899
anisotropic sigma (3:1): height/lumped = 0.9837
density/band states at free mass = 0.0208
tip drive amplitude = 20 mV
largest film field = 0.040 MV/cm
sample node amplitude at peak = 2.88 mV
thermal voltage = 25.85 mV
tunnel barrier, mass = 3.0 eV, 0.5 m_e
tunnel conductance/(w Cc) = 1.0e-22
electromagnetic length in TiO2 = 3.44 mm
peak conductivity, doubled permittivity = 0.15056 S/cm
```
